Appendix: Response of the parabolic core in an O₂ capacitive discharge

A.1 Model and conventions

The core of a parallel-plate discharge occupies −l ≤ x ≤ l, with x = 0 at the midplane. It contains electrons (uniform density n_e0), singly charged positive and negative ions (n₊, n₋), and gas of density n_g. The central electronegativity is α₀ = n₋(0)/n_e0. Five premises are used:

(i) α₀ ≫ 1, so n₊ ≈ n₋ = n.
(ii) Both ion species have temperature T_i, and D₊ and the mobility μ₊ are uniform and obey the Einstein relation.
(iii) The net negative-ion flux is neglected next to its drift and diffusion parts.
(iv) Recombination is small in the positive-ion balance.
(v) n₋ = 0 at x = ±l, and no negative ions leave the core.

Premise (iii) gives the field E = −(k_B T_i/e) n′/n. Its drift term doubles the diffusive flux of positive ions, so Γ₊ = −2D₊n′. With ionization frequency ν_iz = K_iz n_g, the positive-ion balance is

2D₊ n″ = −ν_iz n_e0.

Its solution is

n = α₀ n_e0 (1 − x²/l²), α₀ = ν_iz l²/(4D₊). (A1)

The flux at x = l is

Γ = 4D₊ α₀ n_e0/l = ν_iz n_e0 l. (A2)

Over the core, attachment must equal recombination. The mean of (1 − x²/l²)² is 8/15, hence

K_att n_g = (8/15) K_rec α₀² n_e0. (A3)

Integrated recombination therefore equals integrated attachment, and its ratio to integrated ionization is r = K_att/K_iz. Premise (iv) requires r ≪ 1. The working bounds adopted here are r < 1/10 and α₀ > 10.

A.2 Question

The reference discharge has a gap of 4.5 cm and a pressure of 10 mTorr. Power is adjusted to give the stated n_e0, and K_iz adjusts to maintain the steady state. K_att, K_rec and the gas temperature are held fixed, D₊ varies as 1/n_g, and the layer between core and electrode keeps its thickness s. In which direction, and by how much, do α₀, Γ and K_iz respond to each change?

(a) n_e0 is doubled.
(b) The pressure is doubled to 20 mTorr at fixed n_e0.
(c) The gap is widened to 5.5 cm at fixed n_e0.
(d) Pressure and n_e0 are both doubled.

A.3 Reasoning

(a) Attachment grows as n_e0, while recombination grows as n₋². The negative-ion density therefore rises less than the electron density, and α₀ falls. The steeper ion profile raises Γ, but by less than a factor of 2. Twice as many electrons thus supply less than twice the flux, and K_iz must fall.

(b) More gas means more attachment, so α₀ rises. Because the loss is quadratic, n₋ rises by less than a factor of 2, while D₊ is halved. Γ falls even though the core holds more ions. A smaller flux from a denser gas requires a smaller K_iz.

(c) Attachment and recombination both scale with core length, so α₀ does not change. The same central density now drops to zero over a longer distance, and Γ falls. A longer source supplies this smaller flux, so K_iz falls too.

(d) The attachment rate quadruples, n₋ doubles, and α₀ is unchanged. Doubled density and halved D₊ cancel in Γ. Twice the electrons in twice the gas supply the same flux, so K_iz drops to one quarter.

A.4 Calculation

Solving (A3) for α₀ and inserting it in (A1) and (A2) gives

α₀ = [15 K_att n_g/(8 K_rec n_e0)]^(1/2),
K_iz = 4D₊α₀/(l² n_g),
Γ = (4D₊/l) [15 K_att n_g n_e0/(8 K_rec)]^(1/2).

With D₊ ∝ 1/n_g, the scalings are

α₀ ∝ n_g^(1/2) n_e0^(−1/2),
Γ ∝ n_g^(−1/2) n_e0^(1/2) l^(−1),
K_iz ∝ n_g^(−3/2) n_e0^(−1/2) l^(−2).

The model parameters are assumed: gas temperature 300 K, n_e0 = 5 × 10⁸ cm⁻³, K_att = 10⁻¹¹ cm³/s, K_rec = 5 × 10⁻⁸ cm³/s, D₊ = 8000 cm²/s at the reference pressure, and s = 0.45 cm. The core half-width is half the gap minus s, or 1.80 cm.

Reference: α₀ = 15.5; Γ = 1.38 × 10¹⁴ cm⁻² s⁻¹; K_iz = 4.77 × 10⁻¹⁰ cm³/s; r = 0.0210.

Values after each change, divided by the reference values:

(a) α₀: 0.707; Γ: 1.41; K_iz: 0.707
(b) α₀: 1.41; Γ: 0.707; K_iz: 0.354
(c) α₀: 1.00; Γ: 0.783; K_iz: 0.612
(d) α₀: 1.00; Γ: 1.00; K_iz: 0.250

The signs agree with the reasoning. All five states satisfy the working bounds; the smallest α₀ is 11.0, in (a), and the largest r is 0.0839, in (d).

A.5 Limit on the pressure change

At fixed n_e0 and l, r grows as n_g^(3/2). In this model it reaches 1/10 at 28.3 mTorr. At 50 mTorr the formulas would give r = 0.235, outside the adopted bound, so the scaling in (b) is not extended to that pressure.